# Why iron-boron lifetime curves cross at an iron-independent injection level

## The fact to be explained

A boron-doped silicon wafer contains dissolved iron. Its lifetime is measured as a function of excess electron density $\Delta n$ twice: with the iron bound in iron-boron pairs, and after the pairs have been split. In the model worked out below, with carriers spread evenly through the wafer, the two curves cross at $\Delta n^*=1.52\times10^{14}\ \mathrm{cm^{-3}}$ when the wafer holds $10^{10}\ \mathrm{cm^{-3}}$ of iron. With a thousand times more iron, the lifetime at the crossing falls from 351 µs to 1.43 µs, yet the crossing density changes by less than 0.1 %.

The amount of iron sets how strongly the lifetime changes. The crossing marks where the change vanishes, and that is decided by comparing one interstitial iron atom with one pair.

## What is held fixed

Let $N$ be the total dissolved iron density. A fraction $f$ of it is in pairs (FeB) and the rest is interstitial (Fe$_i$). Between the two measurements $N$, the boron density $N_A$, the temperature and the other recombination at each $\Delta n$ stay the same. For now $\Delta n$ is uniform in depth and the defects are dilute, so that trapped charge is negligible and the excess hole density equals $\Delta n$. The lifetime is the steady-state ratio $\tau=\Delta n/U$, with $U$ the net recombination rate per volume.

Dissociation could have changed the dark hole density $p_0$, but it hardly does. In p-type material in the dark a pair is nearly always neutral, Fe$^+$ next to B$^-$, so it removes one acceptor charge. A separate Fe$_i$ is positive and compensates one acceptor. With dark electrons neglected, neutrality reads

$$p_0+(1-f)N=N_A-fN\quad\Rightarrow\quad p_0=N_A-N,$$

and $f$ has dropped out. At $N=10^{13}\ \mathrm{cm^{-3}}$ the charge balance of this two-level model gives a change of $1.3\times10^{10}\ \mathrm{cm^{-3}}$ on dissociation. It comes from the roughly 0.1 % of Fe$_i$ that is neutral in the dark.

## The rate of one defect

Each form of iron is described by one level, filled by an electron with probability $\theta$. Its capture coefficients are $c_n$ and $c_p$. Let $n_1$ and $p_1$ be the carrier densities when the Fermi level lies at the defect level, with any degeneracy factor absorbed in the level energy. The level is then half filled, and equilibrium requires emission to balance capture. The emission coefficients are therefore $c_nn_1$ for electrons and $c_pp_1$ for holes, and they are taken to be unchanged under illumination.

In steady state the net electron capture equals the net hole capture:

$$c_n\left[n(1-\theta)-n_1\theta\right]=c_p\left[p\,\theta-p_1(1-\theta)\right].$$

Collecting the terms in $\theta$ gives

$$\theta=\frac{c_nn+c_pp_1}{D},\qquad 1-\theta=\frac{c_nn_1+c_pp}{D},$$

$$D=c_n(n+n_1)+c_p(p+p_1).$$

Insert both into the left side. The terms $c_n^2nn_1$ cancel, and the recombination rate of one defect is

$$u=\frac{c_nc_p(np-n_1p_1)}{D}.$$

For non-degenerate carriers $n_1p_1=n_0p_0$, where $n_0$ is the dark electron density. With $n=n_0+\Delta n$ and $p=p_0+\Delta n$,

$$np-n_0p_0=\Delta n\,(n_0+p_0+\Delta n).$$

Divide $u$ by $\Delta n$, and divide numerator and denominator by $c_nc_p$:

$$k\equiv\frac{u}{\Delta n}=\frac{P}{S},\qquad P=n_0+p_0+\Delta n,$$

$$S=\frac{n_0+n_1+\Delta n}{c_p}+\frac{p_0+p_1+\Delta n}{c_n}.$$

$P$ is the same for every defect in the wafer. All that distinguishes Fe$_i$ from FeB is in $S$, which measures how slowly a defect works.

## Why the amount of iron drops out

Dilute defects act independently, so their rates add:

$$\frac1\tau=N\left[f\,k_{\rm FeB}+(1-f)\,k_i\right]+R(\Delta n),$$

where $R$ is all other recombination per excess electron. Let $\varphi=f_{\rm before}-f_{\rm after}$. Subtracting the two measurements at the same $\Delta n$ removes $R$:

$$\frac1{\tau_{\rm after}}-\frac1{\tau_{\rm before}}=N\varphi\,(k_i-k_{\rm FeB}).$$

For $N\varphi\neq0$ the right side vanishes where $k_i=k_{\rm FeB}$. Iron multiplies the whole difference and cannot move its zero.

Complete dissociation is therefore sufficient but not necessary. Incomplete pairing or splitting reduces $\varphi$, which brings the curves closer together without moving the crossing. With $10^{11}\ \mathrm{cm^{-3}}$ of iron and a paired fraction going from 0.9 to 0.3, the numerical crossing is still $1.5176\times10^{14}\ \mathrm{cm^{-3}}$. What does matter is that iron leaving one form enters the other. A third recombining form would add its own term to the difference.

The argument needs rates linear in defect density, not the particular form of $k$. That form is needed to find where the crossing lies.

## Where the crossing lies

Since $P$ is common, $k_i=k_{\rm FeB}$ means $S_i=S_{\rm FeB}$. Each $S$ is a straight line in $\Delta n$, with intercept $S(0)$ and slope $1/c_n+1/c_p$. Define

$$B=S_{\rm FeB}(0)-S_i(0),$$

$$A=\left(\frac1{c_n}+\frac1{c_p}\right)_i-\left(\frac1{c_n}+\frac1{c_p}\right)_{\rm FeB}.$$

Then $S_{\rm FeB}-S_i=B-A\,\Delta n$, and

$$\Delta n^*=\frac BA,\qquad k_i-k_{\rm FeB}=\frac{PA\,(\Delta n^*-\Delta n)}{S_i\,S_{\rm FeB}}.$$

Two different straight lines meet at most once, and the meeting point is physical if $A$ and $B$ have the same sign. When both are positive, splitting the pairs shortens the lifetime below $\Delta n^*$ and lengthens it above.

The example has $N_A=10^{16}\ \mathrm{cm^{-3}}$ at 300 K. Fe$_i$ has a level at $E_v+0.38$ eV with electron and hole capture cross sections $5\times10^{-14}$ and $7\times10^{-17}\ \mathrm{cm^2}$. FeB has a level at $E_c-0.23$ eV with $3\times10^{-14}$ and $2\times10^{-15}\ \mathrm{cm^2}$. The pair's electron cross section is an illustrative choice: commonly reported values are about ten times smaller, a few $10^{-15}\ \mathrm{cm^2}$, and the places where this matters are noted below. Multiplied by thermal velocities of $2.0\times10^7$ cm/s for electrons and $1.6\times10^7$ cm/s for holes, these give:

| | $c_n$ (cm³/s) | $c_p$ (cm³/s) | $n_1$ (cm⁻³) |
|---|---|---|---|
| Fe$_i$ | $1.00\times10^{-6}$ | $1.12\times10^{-9}$ | $1.07\times10^{7}$ |
| FeB | $6.00\times10^{-7}$ | $3.20\times10^{-8}$ | $3.97\times10^{15}$ |

### Contribution 1: the pair re-emits electrons

The pair level is shallow, so $n_1$ is large. The corresponding part of $B$ is

$$\left(\frac{n_1}{c_p}\right)_{\rm FeB}=3.968\times10^{15}\times3.125\times10^{7}=1.240\times10^{23}\ \mathrm{s\,cm^{-6}}.$$

An electron on a pair at low injection is emitted at the rate $c_nn_1=2.4\times10^9\ \mathrm{s^{-1}}$, or meets a hole at the rate $c_pp_0=3.2\times10^8\ \mathrm{s^{-1}}$. About 12 % of the captured electrons recombine. This lowers the pair's $k$ from $c_n=6.0\times10^{-7}$ to $7.1\times10^{-8}\ \mathrm{cm^3/s}$. Fe$_i$, whose level is far from the conduction band, reaches $1.0\times10^{-6}\ \mathrm{cm^3/s}$, fourteen times more.

### Contribution 2: electron capture differs

Fe$_i$ also captures electrons somewhat faster. This part of $B$ is

$$p_0\left[\left(\frac1{c_n}\right)_{\rm FeB}-\left(\frac1{c_n}\right)_i\right]=10^{16}\times6.67\times10^5=6.7\times10^{21}\ \mathrm{s\,cm^{-6}}.$$

The remaining terms, from the $p_1$ and $n_1$ of Fe$_i$ and from $n_0$, amount to about $10^{19}\ \mathrm{s\,cm^{-6}}$ and can be dropped. The total is $B=1.3066\times10^{23}\ \mathrm{s\,cm^{-6}}$.

### Contribution 3: interstitial iron captures holes slowly

The denominator is

$$A=(8.929-0.313-0.007)\times10^8=8.609\times10^8\ \mathrm{s\,cm^{-3}}.$$

The first term is $1/c_p$ of Fe$_i$, the second is $1/c_p$ of FeB, and the third is the small difference in $1/c_n$. As $\Delta n$ rises, electrons reach Fe$_i$ faster than holes can empty it. At the crossing 93 % of the Fe$_i$ levels are filled and waiting for a hole. Each then recombines at about $c_pp\,\theta=1.1\times10^7\ \mathrm{s^{-1}}$, and extra electrons barely raise that rate, so $k_i$ falls roughly as $1/\Delta n$.

The pair has hardly changed by then: its $k$ is $6.97\times10^{-8}\ \mathrm{cm^3/s}$ at the crossing, against $7.11\times10^{-8}$ at low injection. The crossing is thus where the falling $k_i$ reaches the nearly constant $k_{\rm FeB}$. In the limit of high injection $k\to1/(1/c_n+1/c_p)$, which is $1.1\times10^{-9}\ \mathrm{cm^3/s}$ for Fe$_i$ and $3.0\times10^{-8}$ for FeB. The order of strength has reversed.

### Weighing the three

The crossing is

$$\Delta n^*=\frac{1.3066\times10^{23}}{8.609\times10^8}=1.518\times10^{14}\ \mathrm{cm^{-3}}.$$

Re-emission supplies $1.440\times10^{14}$ of this, or 95 %, and the difference in electron capture supplies $0.077\times10^{14}$. This ranking belongs to the large pair electron cross section of the example. With $3\times10^{-15}\ \mathrm{cm^2}$ instead, contribution 2 grows to $1.57\times10^{23}\ \mathrm{s\,cm^{-6}}$, $A$ becomes $8.46\times10^8\ \mathrm{s\,cm^{-3}}$, the crossing moves to $3.3\times10^{14}\ \mathrm{cm^{-3}}$, and re-emission supplies only 44 % of it. Keeping the largest term of $B$ and of $A$ gives

$$\Delta n^*\approx n_1^{\rm FeB}\,\frac{c_p^{\,i}}{c_p^{\rm FeB}}=1.39\times10^{14}\ \mathrm{cm^{-3}},$$

which is 8 % below the full formula. The estimate holds only while contribution 2 is small against contribution 1.

Removing each main cause confirms its role. With the pair level moved to $E_c-0.50$ eV and the capture coefficients held fixed, re-emission becomes negligible and the crossing drops to $7.7\times10^{12}\ \mathrm{cm^{-3}}$. If instead Fe$_i$ is given the hole capture cross section of FeB, the $1/c_p$ terms in $A$ cancel and leave $A=-6.7\times10^5\ \mathrm{s\,cm^{-3}}$. $B$ stays positive, so no crossing exists. A numerical scan from $10^{11}$ to $10^{17}\ \mathrm{cm^{-3}}$ found none.

## Reading the curves

For $N=10^{12}\ \mathrm{cm^{-3}}$, with complete pairing before and complete dissociation after, the lifetimes are:

| $\Delta n$ (cm⁻³) | before (µs) | after (µs) |
|---|---|---|
| $10^{13}$ | 13.7 | 1.9 |
| $1.52\times10^{14}$ | 13.9 | 13.9 |
| $10^{15}$ | 15.3 | 69.7 |

At the crossing, the other recombination is 2154 s⁻¹ and

$$\frac1\tau=10^{12}\times6.969\times10^{-8}+2154=7.18\times10^4\ \mathrm{s^{-1}},$$

which gives the 13.9 µs. The height of the crossing thus depends on iron although its position does not.

The choice of horizontal axis matters for the same reason. Two states with equal $\Delta n$ and equal $\tau$ also have equal generation rate $G=\Delta n/\tau$, so curves drawn against $G$ cross as well. That crossing lies at

$$G^*=\Delta n^*\left[Nk(\Delta n^*)+R(\Delta n^*)\right],$$

which grows with iron: from $1.38\times10^{18}\ \mathrm{cm^{-3}\,s^{-1}}$ at $N=10^{11}\ \mathrm{cm^{-3}}$ to $1.09\times10^{19}$ at $10^{12}$. The iron-independent quantity is the carrier density, not the light intensity.

## What does move the crossing

**Doping.** $B$ contains $p_0$ through contribution 2 alone, apart from the negligible $n_0$ terms. In this model, at 300 K,

$$\Delta n^*\approx\left(1.440+0.077\,\frac{p_0}{10^{16}\ \mathrm{cm^{-3}}}\right)\times10^{14}\ \mathrm{cm^{-3}}.$$

The computed values are $1.45\times10^{14}$ at $10^{15}\ \mathrm{cm^{-3}}$ of boron and $2.21\times10^{14}$ at $10^{17}$. This weak dependence is again a feature of the example. With a pair electron cross section of $3\times10^{-15}\ \mathrm{cm^2}$ the crossing is $1.65\times10^{14}$, $3.3\times10^{14}$ and $2.0\times10^{15}\ \mathrm{cm^{-3}}$ at $10^{15}$, $10^{16}$ and $10^{17}\ \mathrm{cm^{-3}}$ of boron, so in real wafers doping can move it by an order of magnitude.

**Temperature.** Re-emission is thermally activated. Between 300 and 310 K, $n_1$ of the pair grows by a factor 1.40: 1.05 from the density of states and 1.33 from the exponential. With gap, level depths and capture coefficients held fixed, the crossing rises to $2.09\times10^{14}\ \mathrm{cm^{-3}}$, an increase of 38 %. The size of this rise follows the share of re-emission in $B$ and is smaller when contribution 2 is larger. Both curves must be taken at the same temperature.

**A change in other recombination.** Suppose $R$ is larger by $\delta$ after dissociation. The crossing condition becomes $N\varphi(k_i-k_{\rm FeB})+\delta=0$. Insert the expression for $k_i-k_{\rm FeB}$, and to first order evaluate $P$ and $S_i=S_{\rm FeB}=S$ at the old crossing:

$$\Delta n-\Delta n^*\approx\frac{\delta\,S^2}{N\varphi\,PA}.$$

Iron no longer cancels, because one term of the condition carries $N$ and the other does not. Take $\delta=500\ \mathrm{s^{-1}}$, $\varphi=1$ and $S=P/k=1.457\times10^{23}\ \mathrm{s\,cm^{-6}}$. The first-order shift is $1.2\times10^{12}\ \mathrm{cm^{-3}}$ for $N=10^{12}\ \mathrm{cm^{-3}}$ and ten times that for $10^{11}$. The full solution puts the crossings at $1.530\times10^{14}$ and $1.649\times10^{14}\ \mathrm{cm^{-3}}$. Wafers with little iron are the most sensitive.

## Weighing the neglected effects

**Trapped charge.** After dissociation most Fe$_i$ levels at the crossing hold an extra electron, so there are more excess holes than excess electrons. At $N=10^{13}\ \mathrm{cm^{-3}}$ this raises $p$, and with it the hole capture of Fe$_i$, by about 0.1 %. Solving occupancy and neutrality together gives a crossing of $1.5189\times10^{14}\ \mathrm{cm^{-3}}$, 0.09 % above the closed formula. Iron independence is thus a dilute-limit statement, and this is its first correction.

**Photoconductance.** Such a measurement weights electrons and holes by their mobilities, here 1100 and 400 cm²/Vs, so trapped charge also enters the reading. For iron from $10^{11}$ to $10^{13}\ \mathrm{cm^{-3}}$ the crossing on this scale stays within about 0.01 % of the closed formula. At the highest iron density this close agreement is accidental. At a given reading, trapped charge means more holes and fewer electrons. At $N=10^{13}\ \mathrm{cm^{-3}}$ the extra holes raise the Fe$_i$ rate by 0.06 % and the missing electrons lower it by 0.12 %, a net loss of about 0.05 %. Before splitting, the few electrons trapped on pairs lower the pair rate by nearly the same 0.05 %, so the crossing hardly moves. This match belongs to the mobilities and capture coefficients used here and need not hold for others.

**Depth gradients.** At $N=10^{12}\ \mathrm{cm^{-3}}$ the diffusion length at the crossing is $\sqrt{30\times13.9\times10^{-6}}\ \mathrm{cm}\approx200$ µm, comparable with a 180 µm wafer. With all carriers generated at the front surface and no recombination at either surface, the density is clearly not uniform. Even so, the crossing in mean density moves by only about $-0.1\,\%$. The reason is that the total generation equals the depth integral of $U$. Near $\Delta n^*$ both $U_{\rm before}$ and $U_{\rm after}$ are close to straight lines passing through the same point. The average of a straight line depends on the mean density alone, whatever the profile, so the crossing can move only through the curvature. That curvature is small: for $\Delta n\ll p_0$ the Fe$_i$ rate has

$$\frac{\Delta n^2\,U''}{U}\approx-\frac{2S_i(0)\left[S_i-S_i(0)\right]}{S_i^2}\approx-0.13$$

at the crossing. More iron steepens the profile. At $N=10^{13}\ \mathrm{cm^{-3}}$ the diffusion length at the crossing is only about 65 µm, and the same front-surface generation lowers the crossing in mean density by about 15 % for a diffusivity of 30 cm²/s, and by 17 % for 28.4 cm²/s. If the carriers are instead generated uniformly in depth, and the surfaces still do not recombine, the density is uniform and the crossing keeps its place.

**Re-pairing.** Iron diffuses back to boron in roughly half an hour at 300 K and this doping. Partial re-pairing before the second measurement reduces $\varphi$ and leaves the crossing in place.

**Pair charge and degeneracy.** About 1.5 % of the pairs are positive in the dark, because of a second pair level that the model omits. Recombination through it would change $k_{\rm FeB}$, and so the value of $\Delta n^*$, but in the dilute limit not its independence of $N$. The positive pairs also raise the change in dark hole density on dissociation, to about $1.6\times10^{11}\ \mathrm{cm^{-3}}$ at $N=10^{13}\ \mathrm{cm^{-3}}$, which is still only 0.002 % of $p_0$. The ratio of $p_0$ to the valence-band density of states is $3\times10^{-4}$, so non-degenerate statistics are safe.

## Beside real wafers

The doping, thickness and iron densities are in the range met in boron-doped solar-cell silicon, with $10^{13}\ \mathrm{cm^{-3}}$ of iron a heavy contamination. The levels and cross sections are rough values, and the pair's electron cross section is about ten times above those commonly reported. With pair levels at 0.23 to 0.26 eV and pair cross sections of 1 to $5\times10^{-15}\ \mathrm{cm^2}$, the model puts the crossing between about $1\times10^{14}$ and $9\times10^{14}\ \mathrm{cm^{-3}}$ at this doping, so only the order of magnitude carries over to real wafers. The estimate $n_1^{\rm FeB}c_p^{\,i}/c_p^{\rm FeB}$ shows that, for the parameters of the example, a factor of two in the pair's hole capture coefficient moves the crossing by about a factor of two. With an electron cross section of $3\times10^{-15}\ \mathrm{cm^2}$ the factor is only about 1.3 to 1.5.

The assumption most at risk in practice is unchanged other recombination. The light used to split the pairs can also activate boron-oxygen defects or alter the surfaces. For an added 500 s⁻¹ the crossing moves by 9 % at $10^{11}\ \mathrm{cm^{-3}}$ of iron and by 0.8 % at $10^{12}$. If the carrier density is nearly uniform in depth, a crossing that drifts with iron content among wafers of equal doping and temperature therefore suggests that something besides the pairs has changed. In heavily contaminated wafers a steep depth profile can cause a drift by itself. The values used here are listed in the numerical output that follows.

## Computed values

```
Inputs: boron 1.0e+16 cm^-3, T 300 K, gap 1.12 eV
Nc, Nv at 300 K: 2.9e+19, 3.1e+19 cm^-3
thermal velocity, electrons, holes: 2.0e+07, 1.6e+07 cm/s
Fe_i level Ev+0.38 eV; sigma_n, sigma_p: 5.0e-14, 7.0e-17 cm2
FeB level Ec-0.23 eV; sigma_n, sigma_p: 3.0e-14, 2.0e-15 cm2
Fe_i: cn 1.000e-06, cp 1.120e-09 cm3/s; n1 1.074e+07, p1 1.281e+13 cm^-3
Fe_i: 1/cn 1.0000e+06, 1/cp 8.9286e+08 s/cm3
Fe_i: S at zero injection 1.0013e+22 s/cm6
Fe_i: k at low injection 9.987e-07, high-injection limit 1.119e-09 cm3/s
FeB: cn 6.000e-07, cp 3.200e-08 cm3/s; n1 3.968e+15, p1 3.468e+04 cm^-3
FeB: 1/cn 1.6667e+06, 1/cp 3.1250e+07 s/cm3
FeB: S at zero injection 1.4067e+23 s/cm6
FeB: k at low injection 7.109e-08, high-injection limit 3.038e-08 cm3/s
denominator of crossing formula: 8.6094e+08 s/cm3
CROSSING, closed formula: 1.5176e+14 cm^-3
k of either defect there: 6.969e-08 cm3/s
Fe_i filled with electrons there: 93.0 %
other recombination there: 2154 s^-1
iron 1e+10 cm^-3: full-model crossing 1.5176e+14 cm^-3, lifetime 350.78 us, generation 4.33e+17 cm^-3 s^-1
iron 1e+11 cm^-3: full-model crossing 1.5176e+14 cm^-3, lifetime 109.61 us, generation 1.38e+18 cm^-3 s^-1
iron 1e+12 cm^-3: full-model crossing 1.5177e+14 cm^-3, lifetime 13.92 us, generation 1.09e+19 cm^-3 s^-1
iron 1e+13 cm^-3: full-model crossing 1.5189e+14 cm^-3, lifetime 1.43 us, generation 1.06e+20 cm^-3 s^-1
iron 1e12, excess 1e+13 cm^-3: lifetime before 13.67 us, after 1.89 us
iron 1e12, excess 1e+15 cm^-3: lifetime before 15.26 us, after 69.71 us
paired fraction 0.9 to 0.3, iron 1e11: crossing 1.5176e+14 cm^-3
boron 1e15: crossing 1.448e+14 cm^-3
boron 1e17: crossing 2.214e+14 cm^-3
310 K: crossing 2.093e+14 cm^-3
pair level moved to Ec-0.50 eV: crossing 7.733e+12 cm^-3
number of crossings: normal 1, Fe_i hole capture as fast as FeB 0
other recombination +500 s^-1 after, iron 1e+11: crossing 1.649e+14, first-order shift 1.21e+13 cm^-3
other recombination +500 s^-1 after, iron 1e+12: crossing 1.530e+14, first-order shift 1.21e+12 cm^-3
dark hole change on dissociation, iron 1e13: 1.3e+10 cm^-3
mobilities, electrons, holes: 1100, 400 cm2/Vs
photoconductance crossing, iron 1e+11: 1.5175e+14 cm^-3 (-0.01 %)
photoconductance crossing, iron 1e+12: 1.5175e+14 cm^-3 (-0.01 %)
photoconductance crossing, iron 1e+13: 1.5174e+14 cm^-3 (-0.01 %)
wafer thickness 180 um, diffusivity 30 cm2/s
front-surface generation, iron 1e+11: mean-density crossing 1.518e+14 cm^-3 (-0.0 %)
front-surface generation, iron 1e+12: mean-density crossing 1.517e+14 cm^-3 (-0.1 %)
re-pairing time at 300 K (rough): 34 min
pairs in the neglected positive state: 1.5 %
hole degeneracy measure p0/Nv: 3.2e-04
```
